# Faber–Ziman resistivity of binary liquids and glasses

The resistivity of a disordered binary metal with weak scattering follows from two form factors and three partial structure factors. This page derives the formula, specialises it to a random mixture, and finds when the resistivity has a maximum between the two pure metals.

## 1. Premises and conventions

SI units are used, and $e>0$ is the elementary charge. The sample has volume $V$ and contains $N$ ions, with number density $n=N/V$ and volume per atom $\Omega=1/n$. A fraction $c_1$ of the ions is of species 1 and a fraction $c_2=1-c_1$ is of species 2. Greek indices denote species.

1. The conduction electrons are free-electron-like, with mass $m$, energy $\hbar^2k^2/2m$ and a sharp Fermi surface of radius $k_F$. Their density is $n_e=k_F^3/3\pi^2$.
2. An electron sees the sum of screened, local, real and spherically symmetric potentials $u_\alpha(r)$ centred on the ions.
3. The ions are static during a scattering event, so scattering is elastic.
4. Scattering is weak enough for Fermi's golden rule in plane-wave states and for the Boltzmann equation.
5. The material is statistically homogeneous and isotropic, and pair correlations decay at large distance. Scattering rates are averaged over ionic configurations.

The form factor of species $\alpha$ is an energy, defined by

$$v_\alpha(q)=\frac1\Omega\int u_\alpha(r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r=\frac{4\pi}{\Omega}\int_0^\infty u_\alpha(r)\,\frac{\sin qr}{qr}\,r^2\,dr .$$

It is real because $u_\alpha$ is real and spherically symmetric.

## 2. From the potential to a scattering function

Let ion $j$ sit at $\mathbf R_j$ and have form factor $v_{(j)}$, equal to $v_1$ or $v_2$. Between normalised plane waves, shifting each integral to its own ion gives

$$\langle\mathbf k+\mathbf q|U|\mathbf k\rangle=\frac1V\sum_j e^{-i\mathbf q\cdot\mathbf R_j}\,\Omega\,v_{(j)}(q)=\frac1N\sum_j v_{(j)}(q)\,e^{-i\mathbf q\cdot\mathbf R_j}.$$

The configuration average of its squared modulus is therefore $F(q)/N$, where

$$F(q)=\frac1N\Big\langle\Big|\sum_j v_{(j)}(q)\,e^{-i\mathbf q\cdot\mathbf R_j}\Big|^2\Big\rangle .$$

By isotropy $F$ depends on the modulus of $\mathbf q$ alone. All information about structure and composition enters the scattering rate through $F$.

## 3. From the scattering function to the resistivity

The golden rule gives the rate

$$W(\mathbf k,\mathbf k')=\frac{2\pi}{\hbar}\,\frac{F(q)}{N}\,\delta(E_{k'}-E_k),\qquad \mathbf q=\mathbf k'-\mathbf k .$$

This rate is symmetric in $\mathbf k$ and $\mathbf k'$, so the Pauli factors in the collision term reduce to $f_{\mathbf k}-f_{\mathbf k'}$. In a weak field $\mathbf E$, write $f=f_0+\delta f$. The steady linearised Boltzmann equation is

$$-\frac{e}{\hbar}\,\mathbf E\cdot\nabla_{\mathbf k}f_0=-\sum_{\mathbf k'}W(\mathbf k,\mathbf k')\,(\delta f_{\mathbf k}-\delta f_{\mathbf k'}).$$

Try $\delta f$ proportional to $\mathbf E\cdot\mathbf k$ on each energy shell. Since $W$ depends on direction through the angle $\theta$ between $\mathbf k$ and $\mathbf k'$, the part of $\mathbf k'$ perpendicular to $\mathbf k$ sums to zero. What remains is $\mathbf k\cos\theta$. The right side becomes $-\delta f_{\mathbf k}/\tau$, with

$$\frac1\tau=\sum_{\mathbf k'}W(\mathbf k,\mathbf k')\,(1-\cos\theta).$$

The trial form thus solves the equation, with

$$\delta f=\frac{e\hbar\tau}{m}\,(\mathbf E\cdot\mathbf k)\,\frac{\partial f_0}{\partial E}.$$

The current density is $-2e/V$ times the sum of $(\hbar\mathbf k/m)\,\delta f$, where the 2 counts spin. The angular average of $\mathbf k(\mathbf k\cdot\mathbf E)$ is $k^2\mathbf E/3$, and the density of states at the Fermi energy is $mk_F/\pi^2\hbar^2$ for both spins. Hence

$$\mathbf j=\frac{e^2\tau\hbar^2k_F^2}{3m^2}\,\frac{mk_F}{\pi^2\hbar^2}\,\mathbf E=\frac{n_ee^2\tau}{m}\,\mathbf E,\qquad \rho=\frac{m}{n_ee^2\tau}.$$

To evaluate $\tau$, replace the sum over $\mathbf k'$ by $V/(2\pi)^3$ times an integral. Scattering conserves spin, so no factor 2 enters here. The radial integral over the delta function gives $mk_F/\hbar^2$:

$$\frac1\tau=\frac{2\pi}{\hbar}\,\frac{\Omega}{8\pi^3}\,\frac{mk_F}{\hbar^2}\,2\pi\int_0^\pi F(q)\,(1-\cos\theta)\sin\theta\,d\theta .$$

On the Fermi sphere $q=2k_F\sin(\theta/2)$. Therefore $1-\cos\theta=q^2/2k_F^2$ and $\sin\theta\,d\theta=q\,dq/k_F^2$, which leads to

$$\frac1\tau=\frac{m\Omega}{4\pi\hbar^3k_F^3}\int_0^{2k_F}F(q)\,q^3\,dq .$$

Insert this and $n_e$ into $\rho$, and set $x=q/2k_F$:

$$\boxed{\;\rho=\frac{3\pi m^2\Omega}{e^2\hbar^3k_F^2}\,\langle F\rangle,\qquad \langle F\rangle=\int_0^1 4x^3\,F(2k_Fx)\,dx\;}$$

The weight $4x^3$ integrates to 1, so $\langle F\rangle$ is a weighted mean over momentum transfers. For one species $F=S\,v^2$, where $S$ is the structure factor, and the result is the Ziman formula.

## 4. The scattering function of a binary system

Expand the squared modulus in $F$ into pairs of ions. A pair consisting of an ion and itself has phase factor 1. These terms contribute

$$F_{\rm self}=c_1v_1^2+c_2v_2^2 .$$

For distinct ions, define the partial pair distribution $g_{\alpha\beta}(r)$ as follows. The mean number of $\beta$ ions in $d^3r$ at displacement $\mathbf r$ from an $\alpha$ ion is $c_\beta\,n\,g_{\alpha\beta}(r)\,d^3r$. Counting the same pairs from either end shows $g_{12}=g_{21}$. There are $Nc_\alpha$ ions of species $\alpha$, so

$$F_{\rm dist}=\sum_{\alpha\beta}c_\alpha c_\beta v_\alpha v_\beta\,n\int g_{\alpha\beta}(r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r .$$

Write $g_{\alpha\beta}=1+(g_{\alpha\beta}-1)$. In a periodic box the constant 1 integrates to zero for every allowed $\mathbf q\neq0$. The point $\mathbf q=0$ is no scattering event and drops out of the resistivity. The remaining part defines the Faber–Ziman partial structure factors

$$a_{\alpha\beta}(q)=1+n\int\,[g_{\alpha\beta}(r)-1]\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r .$$

The integral in $F_{\rm dist}$ is thus $a_{\alpha\beta}-1$. Adding the self terms and collecting $v_1^2$, $v_2^2$ and $v_1v_2$ gives

$$\boxed{\;F=c_1v_1^2(1-c_1+c_1a_{11})+c_2v_2^2(1-c_2+c_2a_{22})+2c_1c_2v_1v_2(a_{12}-1)\;}$$

With the boxed expression for $\rho$, this is the Faber–Ziman formula. At $c_2=0$ it reduces to $a_{11}v_1^2$, the function for pure species 1.

## 5. Mean potential and potential contrast

Define the mean form factor $\bar v=c_1v_1+c_2v_2$ and the contrast $\Delta=v_1-v_2$. Then $v_1=\bar v+c_2\Delta$ and $v_2=\bar v-c_1\Delta$, and the self terms become

$$c_1v_1^2+c_2v_2^2=\bar v^2+c_1c_2\Delta^2 .$$

The terms $-1$ that accompany the $a_{\alpha\beta}$ sum to $-\bar v^2$. They cancel the first part, leaving

$$F=c_1^2v_1^2a_{11}+c_2^2v_2^2a_{22}+2c_1c_2v_1v_2a_{12}+c_1c_2\Delta^2 .$$

Substituting for $v_1$ and $v_2$ and sorting by powers of $\Delta$ gives

$$\begin{aligned}F={}&\bar v^2\,(c_1^2a_{11}+c_2^2a_{22}+2c_1c_2a_{12})\\&+2\bar v\Delta\,c_1c_2\,[c_1(a_{11}-a_{12})-c_2(a_{22}-a_{12})]\\&+\Delta^2c_1c_2\,[1+c_1c_2(a_{11}+a_{22}-2a_{12})].\end{aligned}$$

The first line is scattering by the mean potential from fluctuations of the total density. The last line is scattering by the contrast from fluctuations of composition. The middle line couples the two and vanishes when the three partial structure factors are equal.

## 6. The random mixture

Suppose the species are assigned to the ionic positions independently, with probabilities $c_1$ and $c_2$, and that the positions do not depend on the assignment. Let $g(r)$ be the pair distribution of the positions. The density of ions of any kind at displacement $\mathbf r$ from a given ion is $n\,g(r)$, and a fraction $c_\beta$ of them is of species $\beta$. Comparison with the definition of $g_{\alpha\beta}$ gives $g_{\alpha\beta}=g$ for every pair. All $a_{\alpha\beta}$ then equal one structure factor $S$, and section 5 reduces to

$$\boxed{\;F=S\,(c_1v_1+c_2v_2)^2+c_1c_2\,(v_1-v_2)^2\;}$$

The first term is structural: every position carries the mean form factor, and the waves interfere through $S$. The second is the Nordheim term. The deviations from the mean are uncorrelated between positions, so their intensities add without interference and no $S$ appears.

## 7. When the resistivity has a maximum

Now let $\Omega$, $k_F$, $S$ and both form factors be independent of composition. Use the identity

$$(c_1v_1+c_2v_2)^2=c_1v_1^2+c_2v_2^2-c_1c_2(v_1-v_2)^2$$

in the structural term and average over $x$. With $c=c_2$ and with $\rho_1$ and $\rho_2$ the resistivities of the pure metals, this gives

$$\rho(c)=(1-c)\rho_1+c\rho_2+c(1-c)D,\qquad D=\frac{3\pi m^2\Omega}{e^2\hbar^3k_F^2}\,\big\langle(1-S)(v_1-v_2)^2\big\rangle .$$

The coefficient $D$ of the parabola contains $1-S$, because mixing adds the Nordheim term and at the same time lowers the structural term below its linear interpolation. The derivative is $\rho_2-\rho_1+(1-2c)D$, and the second derivative is $-2D$. An interior maximum therefore exists if and only if

$$D>|\rho_2-\rho_1|,\qquad\text{and then}\qquad c^*=\frac12+\frac{\rho_2-\rho_1}{2D}.$$

For equal pure-metal resistivities and $D>0$, the maximum lies at $c^*=1/2$.

## 8. Numerical illustration: a model of liquid Na–K

Species 1 stands for Na and species 2 for K. The model is a random mixture under the premises of section 7, with an assumed one conduction electron per atom. The volume per atom is assumed to be 55 Å$^3$ at all compositions. With $n_e=1/\Omega$, the Fermi wavevector is $k_F=(3\pi^2/\Omega)^{1/3}=$ 0.813 Å$^{-1}$, and the Fermi energy is $E_F=\hbar^2k_F^2/2m=$ 2.52 eV, with $m$ the free-electron mass.

**Form factors.** Each bare ion is modelled by an empty core: the potential is zero inside a radius $r_\alpha$ and $-e^2/4\pi\varepsilon_0r$ outside. The core radii are assumed to be 0.9 Å for Na and 1.2 Å for K. The Fourier transform needs the integral of $\sin qr$ from $r_\alpha$ to infinity. With a convergence factor $e^{-\mu r}$ and $\mu\to0$, this integral is $\cos(qr_\alpha)/q$, so the transform is $-e^2\cos(qr_\alpha)/\varepsilon_0q^2$.

Screening is modelled by the Thomas–Fermi dielectric function $1+k_s^2/q^2$. Here $k_s^2$ is $e^2/\varepsilon_0$ times the density of states, which equals $4k_F/\pi a_0$ with $a_0$ the Bohr radius. Dividing by the dielectric function and by $\Omega$ yields

$$v_\alpha=-\frac{e^2}{\varepsilon_0\Omega}\,\frac{\cos(qr_\alpha)}{q^2+k_s^2}=-\frac{2E_F}{3}\,w_\alpha(x),\qquad w_\alpha(x)=\frac{\cos(2k_Fr_\alpha x)}{1+\pi a_0k_Fx^2}.$$

**Structure factor.** The positions are modelled by the Percus–Yevick result for hard spheres, with an assumed packing fraction $\eta=$ 0.45. The sphere diameter is $\sigma=(6\eta\Omega/\pi)^{1/3}=$ 3.62 Å. With $t=q\sigma$,

$$\frac1{S}=1+\frac{24\eta}{t}\int_0^1 s\,\sin(ts)\Big[\lambda_1+6\eta\lambda_2s+\frac{\eta}{2}\lambda_1s^3\Big]ds,$$

$$\lambda_1=\frac{(1+2\eta)^2}{(1-\eta)^4},\qquad \lambda_2=-\frac{(1+\eta/2)^2}{(1-\eta)^4}.$$

**Resistivity.** Insert $\Omega=3\pi^2/k_F^3$ and $(2E_F/3)^2=\hbar^4k_F^4/9m^2$ into the prefactor of section 3. The mass cancels:

$$\rho=\frac{\pi^3\hbar}{e^2k_F}\int_0^1 4x^3\Big\{S\,[(1-c)w_1+cw_2]^2+c(1-c)(w_1-w_2)^2\Big\}dx .$$

The prefactor is 1570 μΩ cm. Numerical integration gives the two terms and their sum, all in μΩ cm:

| K fraction $c$ | Structural | Nordheim | Total |
|---|---|---|---|
| 0 | 11.9 | 0 | 11.9 |
| 1/4 | 7.36 | 11.1 | 18.4 |
| 1/2 | 5.28 | 14.8 | 20.0 |
| 3/4 | 5.61 | 11.1 | 16.7 |
| 1 | 8.36 | 0 | 8.36 |

At equal fractions the Nordheim term is the larger of the two. The parabola coefficient is $D=$ 39.8 μΩ cm, which exceeds the difference of the pure-metal values, so the condition of section 7 is met. The model resistivity peaks at a K fraction of 0.456, where it reaches 20.1 μΩ cm, above both pure-metal values.